**Emissivity error of a single-wavelength pyrometer**

For a true temperature $T$, a vacuum wavelength $\lambda$ and an emissivity setting $(1+\delta)$ times the true value, the program tests $1/T_{\rm ind}=1/T+(\lambda/c_2)\ln(1+\delta)$, where $T_{\rm ind}$ is the indicated temperature and $c_2=hc/k$. It finds indicated temperatures by root finding on radiance signals and asserts their agreement with this formula at three wavelengths and three temperatures. It also asserts the first- and second-order coefficients of the shift and the wafer temperatures under closed-loop control. At 1000 K and 0.95 µm, the linear shift for a ten per cent error is 6.6 K; the finite shifts are −6.25 K for a high setting and +7.01 K for a low one. Further assertions cover the errors from Wien's law, filter width, window loss, reflected heater light and calibration temperature. An explicit sum of partial waves confirms the quarter-wave reflectance of an AlAs film on GaAs. With the rough indices used, that film gives a reading error of +14 K, the largest of the neglected effects that were sized.

## Verification by program

```python
"""Emissivity error of a single-wavelength pyrometer.

Result under test: if the emissivity setting is (1+delta) times the true
emissivity, a pyrometer that inverts Wien's law indicates T_ind, where
    1/T_ind = 1/T + (lam/c2)*ln(1+delta),   c2 = h*c/k,
so the first-order shift is -(lam*T^2/c2)*delta.
T: true wafer temperature (K); lam: vacuum wavelength (m).
Indicated temperatures are found by root finding on radiance signals,
and are compared with the closed formulas.
Material data for GaAs and AlAs are rough typical values.
"""
import numpy as np
from scipy.constants import h, c, k, e
from scipy.optimize import brentq, minimize_scalar

c2 = h * c / k


def planck(lam, T):
    return 2 * h * c**2 / lam**5 / np.expm1(c2 / (lam * T))


def wien(lam, T):
    return 2 * h * c**2 / lam**5 * np.exp(-c2 / (lam * T))


def read_temperature(signal, eps_set, lam, law=wien):
    """Temperature at which eps_set * law reproduces the signal."""
    return brentq(lambda t: np.log(eps_set * law(lam, t) / signal),
                  300.0, 3000.0, xtol=1e-12, rtol=1e-14)


def formula(T, lam, delta):
    return 1 / (1 / T + lam / c2 * np.log1p(delta))


# Closed form and expansion coefficients at several conditions
for lam_t in (0.65e-6, 0.95e-6, 1.6e-6):
    for T_t in (700.0, 1000.0, 1300.0):
        def root(d):
            return read_temperature(0.5 * wien(lam_t, T_t),
                                    0.5 * (1 + d), lam_t)
        for d in (-0.3, -0.1, 0.1, 0.3):
            assert abs(root(d) - formula(T_t, lam_t, d)) < 1e-8
        slope = (root(1e-4) - root(-1e-4)) / 2e-4
        assert abs(slope / (-lam_t * T_t**2 / c2) - 1) < 1e-6
        half_curv = (root(0.01) + root(-0.01) - 2 * T_t) / (2 * 0.01**2)
        s_t = lam_t * T_t / c2
        # tolerance covers the fourth-order term of the difference
        assert abs(half_curv / (s_t * T_t * (0.5 + s_t)) - 1) < 1e-3

# Worked example
T = 1000.0
lam = 0.95e-6
delta = 0.10
n_sub = 3.7
n_film = 3.0
x = c2 / (lam * T)
s = 1 / x
sens = lam * T**2 / c2
eps = 1 - ((n_sub - 1) / (n_sub + 1))**2
signal = eps * planck(lam, T)
first = sens * delta
second = s * T * (0.5 + s) * delta**2
T_high = read_temperature(signal, eps * (1 + delta), lam)
T_low = read_temperature(signal, eps * (1 - delta), lam)
# tolerance covers the Planck-Wien difference
assert abs(T_high - formula(T, lam, delta)) < 1e-4
assert abs(T_low - formula(T, lam, -delta)) < 1e-4
assert abs(first - 6.6) < 0.05
assert T_high < T < T_low


def controlled_temperature(d):
    """True temperature when the indicated one is held at T."""
    return brentq(lambda t: read_temperature(
        eps * planck(lam, t), eps * (1 + d), lam) - T, 900.0, 1100.0)


loop_high = controlled_temperature(delta)
loop_low = controlled_temperature(-delta)
for value, d in ((loop_high, delta), (loop_low, -delta)):
    assert abs(value - 1 / (1 / T - lam / c2 * np.log1p(d))) < 1e-4

# Wien's law instead of Planck's
deficit = 1 - wien(lam, T) / planck(lam, T)
assert abs(deficit / np.exp(-x) - 1) < 1e-6
wien_error = read_temperature(signal, eps, lam) - T
assert abs(wien_error / (sens * np.exp(-x)) - 1) < 1e-3

# Flat filter read as one wavelength
width = 20e-9
nodes, weights = np.polynomial.legendre.leggauss(20)


def band_mean(lam0, t):
    return 0.5 * np.sum(weights * planck(lam0 + 0.5 * width * nodes, t))


excess = band_mean(lam, T) / planck(lam, T) - 1
excess_formula = (width / lam)**2 / 24 * (x**2 - 12 * x + 30)
assert abs(excess / excess_formula - 1) < 0.02
band_error = read_temperature(eps * band_mean(lam, T), eps, lam) - T
band_shift = read_temperature(eps * band_mean(lam, T), eps * (1 + delta),
                              lam, band_mean) - T
assert abs(band_shift - (T_high - T)) < 0.05

# Window loss
loss = 0.05
window_error = read_temperature((1 - loss) * signal, eps, lam) - T
assert abs(window_error - (formula(T, lam, 1 / (1 - loss) - 1) - T)) < 1e-4

# Heater light reflected by the wafer
T_heater = 1300.0
view = 1e-3
stray = (1 - eps) * view * planck(lam, T_heater)
stray_ratio = stray / signal
stray_error = read_temperature(signal + stray, eps, lam) - T
assert abs(stray_error / (sens * stray_ratio) - 1) < 0.02

# Setting calibrated at a lower temperature
dn_dT = 3e-4
offset = 100.0
n_cal = n_sub - dn_dT * offset
eps_cal = 1 - ((n_cal - 1) / (n_cal + 1))**2
cal_error = read_temperature(signal, eps_cal, lam) - T
assert abs(cal_error + sens * (eps_cal / eps - 1)) < 0.01


# Transparent film on an opaque substrate: sum of partial waves
def film_reflectance(thickness):
    r01 = (1 - n_film) / (1 + n_film)
    r12 = (n_film - n_sub) / (n_film + n_sub)
    turn = np.exp(4j * np.pi * n_film * thickness / lam)
    echoes = sum((-r01 * r12 * turn)**m for m in range(40))
    return abs(r01 + (1 - r01**2) * r12 * turn * echoes)**2


assert abs(1 - film_reflectance(0.0) - eps) < 1e-12
best = minimize_scalar(lambda d_nm: film_reflectance(d_nm * 1e-9),
                       bounds=(20, 140), method="bounded",
                       options={"xatol": 1e-7})
quarter = lam / (4 * n_film)
R_quarter = ((n_sub - n_film**2) / (n_sub + n_film**2))**2
assert abs(best.x - quarter * 1e9) < 0.01
assert abs(best.fun - R_quarter) < 1e-8
eps_film = 1 - best.fun
film_error = read_temperature(eps_film * planck(lam, T), eps, lam) - T
others = (wien_error, band_error, window_error, stray_error, cal_error)
assert film_error > max(abs(v) for v in others)
assert film_error > first

# Opacity of the wafer
photon = h * c / lam / e
gap = 1.1
alpha_cm = 1e4
wafer_um = 350.0
optical_depth = alpha_cm * wafer_um * 1e-4
assert photon > gap and optical_depth > 20

print(f"true temperature                       {T:.0f} K")
print(f"wavelength                             {lam*1e6:.2f} um")
print(f"relative emissivity error              {delta:.2f}")
print(f"second radiation constant c2           {c2*1e6:.2f} um K")
print(f"x = c2/(lam T)                         {x:.3f}")
print(f"s = lam T/c2                           {s:.5f}")
print(f"sensitivity lam T^2/c2                 {sens:.2f} K")
print(f"first-order shift, magnitude           {first:.3f} K")
print(f"second-order term                      {second:.3f} K")
print(f"GaAs index, rough                      {n_sub:.1f}")
print(f"true emissivity                        {eps:.3f}")
print(f"setting 10% high                       {eps*(1+delta):.3f}")
print(f"  indicated temperature                {T_high:.2f} K")
print(f"  shift                                {T_high-T:+.2f} K")
print(f"setting 10% low                        {eps*(1-delta):.3f}")
print(f"  indicated temperature                {T_low:.2f} K")
print(f"  shift                                {T_low-T:+.2f} K")
print(f"closed loop, setting high: wafer at    {loop_high:.2f} K")
print(f"closed loop, setting low: wafer at     {loop_low:.2f} K")
print(f"photon energy                          {photon:.3f} eV")
print(f"hot GaAs gap, rough                    {gap:.1f} eV")
print(f"absorption coefficient, rough          {alpha_cm:.0e} cm^-1")
print(f"wafer thickness                        {wafer_um:.0f} um")
print(f"optical depth of wafer                 {optical_depth:.0f}")
print(f"Wien relative deficit                  {deficit:.2e}")
print(f"Wien-for-Planck reading error          {wien_error:+.2e} K")
print(f"filter full width                      {width*1e9:.0f} nm")
print(f"filter signal excess                   {excess:.2e}")
print(f"filter reading error                   {band_error:+.3f} K")
print(f"shift, setting high, band inversion    {band_shift:+.3f} K")
print(f"window transmission loss               {loss:.2f}")
print(f"window reading error                   {window_error:+.2f} K")
print(f"heater temperature                     {T_heater:.0f} K")
print(f"effective heater view fraction         {view:.3f}")
print(f"stray-to-wafer signal ratio            {stray_ratio:.4f}")
print(f"stray-light reading error              {stray_error:+.2f} K")
print(f"thermo-optic coefficient, rough        {dn_dT:.0e} K^-1")
print(f"calibration below growth by            {offset:.0f} K")
print(f"emissivity at calibration              {eps_cal:.4f}")
print(f"calibration reading error              {cal_error:+.2f} K")
print(f"AlAs index, rough                      {n_film:.1f}")
print(f"quarter-wave film thickness            {best.x:.1f} nm")
print(f"film-covered reflectance               {best.fun:.3f}")
print(f"film-covered emissivity                {eps_film:.3f}")
print(f"relative emissivity rise from film     {eps_film/eps-1:.3f}")
print(f"film reading error                     {film_error:+.2f} K")
print("checks complete")
```

Running it gives:

```
true temperature                       1000 K
wavelength                             0.95 um
relative emissivity error              0.10
second radiation constant c2           14387.77 um K
x = c2/(lam T)                         15.145
s = lam T/c2                           0.06603
sensitivity lam T^2/c2                 66.03 K
first-order shift, magnitude           6.603 K
second-order term                      0.374 K
GaAs index, rough                      3.7
true emissivity                        0.670
setting 10% high                       0.737
  indicated temperature                993.75 K
  shift                                -6.25 K
setting 10% low                        0.603
  indicated temperature                1007.01 K
  shift                                +7.01 K
closed loop, setting high: wafer at    1006.33 K
closed loop, setting low: wafer at     993.09 K
photon energy                          1.305 eV
hot GaAs gap, rough                    1.1 eV
absorption coefficient, rough          1e+04 cm^-1
wafer thickness                        350 um
optical depth of wafer                 350
Wien relative deficit                  2.65e-07
Wien-for-Planck reading error          +1.75e-05 K
filter full width                      20 nm
filter signal excess                   1.43e-03
filter reading error                   +0.095 K
shift, setting high, band inversion    -6.256 K
window transmission loss               0.05
window reading error                   -3.38 K
heater temperature                     1300 K
effective heater view fraction         0.001
stray-to-wafer signal ratio            0.0162
stray-light reading error              +1.06 K
thermo-optic coefficient, rough        3e-04 K^-1
calibration below growth by            100 K
emissivity at calibration              0.6731
calibration reading error              -0.31 K
AlAs index, rough                      3.0
quarter-wave film thickness            79.2 nm
film-covered reflectance               0.174
film-covered emissivity                0.826
relative emissivity rise from film     0.233
film reading error                     +14.00 K
checks complete
```
